# From the hopping master equation to the Miller-Abrahams resistor network: test program

```python
"""
Result under test: the mean-field hopping master equation, linearised about
equilibrium, is a resistor network with bond conductance
    G_ij = e^2 Gamma_ij / kT,   Gamma_ij = f_i (1 - f_j) W_ij.
f_i: equilibrium occupation; W_ij: hop rate from occupied i to empty j;
Gamma_ij: equilibrium exchange rate. Levels are in eV from the equilibrium
Fermi level, lengths in nm, rates in 1/s. A bias V raises the left electrode's
electron chemical potential by V/2 and lowers the right one's by V/2 (in eV),
so electrons flow from left to right.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

q, hbar, k_B = const.e, const.hbar, const.k
# Rough typical inputs for a defective HfO2-like film between TiN electrodes
temperature, hot_temperature = 300.0, 358.0
thickness, side = 8.0, 10.0
density_cm3 = 5e19
barrier, mass_ratio, other_mass = 2.2, 0.20, 0.15
disorder, attempt = 0.10, 1e13
permittivity, relaxation_energy = 20.0, 1.0
min_separation, min_depth = 0.6, 0.5
area_cm2 = (side * 1e-7) ** 2
kT = k_B * temperature / q


def decay_length(mass):
    return 1e9 * hbar / np.sqrt(2 * mass * const.m_e * barrier * q)


def make_sample(rng):
    count = round(density_cm3 * 1e-21 * side**2 * thickness)
    sites = []
    while len(sites) < count:
        new = rng.uniform([0, 0, min_depth], [side, side, thickness - min_depth])
        if all(separation(new, old) > min_separation for old in sites):
            sites.append(new)
    return np.array(sites), disorder * rng.standard_normal(count)


def separation(a, b):
    d = a - b
    d[..., :2] -= side * np.round(d[..., :2] / side)   # lateral periodicity
    return np.sqrt((d**2).sum(axis=-1))


def tunnel_factors(sites, length):
    r = separation(sites[:, None, :], sites[None, :, :])
    pair = attempt * np.exp(-2 * r / length)
    np.fill_diagonal(pair, 0.0)
    left = attempt * np.exp(-2 * sites[:, 2] / length)
    right = attempt * np.exp(-2 * (thickness - sites[:, 2]) / length)
    return pair, left, right, r


def miller_abrahams(rise, kt):
    return np.exp(-np.maximum(rise, 0) / kt)


def marcus(rise, kt):
    lam = relaxation_energy
    return np.exp(-(rise + lam) ** 2 / (4 * lam * kt))


def hop_rates(levels, pair, kt, law=miller_abrahams):
    return pair * law(levels[None, :] - levels[:, None], kt)


def exchange_rates(levels, pair, kt, law=miller_abrahams):
    full, empty = expit(-levels / kt), expit(levels / kt)
    return np.outer(full, empty) * hop_rates(levels, pair, kt, law)


def solve_network(exchange, to_left, to_right):
    """Effective exchange rate between electrodes, node potentials, Laplacian."""
    lap = np.diag(exchange.sum(axis=1) + to_left + to_right) - exchange
    v = np.linalg.solve(lap, to_left)
    power = 0.5 * (exchange * (v[:, None] - v[None, :]) ** 2).sum()
    power += to_left @ (1 - v) ** 2 + to_right @ v**2
    return power, v, lap


def film_conductance(sample, temp=temperature, mass=mass_ratio, shift=0.0):
    sites, levels = sample
    kt, e = k_B * temp / q, levels + shift
    pair, left, right, _ = tunnel_factors(sites, decay_length(mass))
    ff = expit(-e / kt) * expit(e / kt)
    rate = solve_network(exchange_rates(e, pair, kt), left * ff, right * ff)[0]
    return q * rate / kt / area_cm2


def occupation_rate(p, W, fill, drain):
    """Right-hand side of the mean-field master equation."""
    return (1 - p) * (p @ W) - p * (W @ (1 - p)) + (1 - p) * fill - p * drain


def contact_rates(levels, left, right, bias):
    xl, xr = (levels - bias / 2) / kT, (levels + bias / 2) / kT
    return left * expit(-xl), left * expit(xl), right * expit(-xr), right * expit(xr)


def steady_flow(levels, pair, left, right, bias, p):
    """Newton solution of the nonlinear steady state; electrons per second."""
    W = hop_rates(levels, pair, kT)
    fl, dl, fr, dr = contact_rates(levels, left, right, bias)
    for _ in range(15):
        jac = (1 - p)[:, None] * W.T + p[:, None] * W
        np.fill_diagonal(jac, -(p @ W + W @ (1 - p) + fl + dl + fr + dr))
        residual = occupation_rate(p, W, fl + fr, dl + dr)
        p = np.clip(p - np.linalg.solve(jac, residual), 0, 1)
    flow = (fl * (1 - p) - dl * p).sum()
    residual = occupation_rate(p, W, fl + fr, dl + dr)
    assert np.abs(residual).sum() < 1e-3 * abs(flow), "steady state not reached"
    return flow, p


def many_particle_state(levels, pair, left, right, bias):
    """Stationary law of the full 2^n-state chain, by subtraction-free elimination."""
    n = len(levels)
    W = hop_rates(levels, pair, kT)
    fl, dl, fr, dr = contact_rates(levels, left, right, bias)
    Q = np.zeros((2**n, 2**n))
    for s in range(2**n):
        for i in range(n):
            if s >> i & 1:
                Q[s, s ^ (1 << i)] += dl[i] + dr[i]
                for j in range(n):
                    if not s >> j & 1:
                        Q[s, s ^ (1 << i) ^ (1 << j)] += W[i, j]
            else:
                Q[s, s ^ (1 << i)] += fl[i] + fr[i]
    for k in range(2**n - 1, 0, -1):
        Q[:k, k] /= Q[k, :k].sum()
        Q[:k, :k] += np.outer(Q[:k, k], Q[k, :k])
    prob = np.zeros(2**n)
    prob[0] = 1.0
    for k in range(1, 2**n):
        prob[k] = prob[:k] @ Q[:k, k]
    prob /= prob.sum()
    bits = (np.arange(2**n)[:, None] >> np.arange(n)) & 1
    occupied, vacant = prob @ bits, prob @ (1 - bits)
    return prob, bits, (fl * vacant - dl * occupied).sum()


def correlation_ratio(levels, pair, left, right):
    """Exact many-particle conductance divided by the network conductance."""
    bias = 1e-3
    up = many_particle_state(levels, pair, left, right, bias)[2]
    down = many_particle_state(levels, pair, left, right, -bias)[2]
    ff = expit(-levels / kT) * expit(levels / kT)
    net = solve_network(exchange_rates(levels, pair, kT), left * ff, right * ff)[0]
    return (up - down) / (2 * bias) * kT / net, net


# ---- the film and its resistor network
a = decay_length(mass_ratio)
sample = make_sample(np.random.default_rng(1))
sites, levels = sample
n = len(levels)
pair, left, right, dist = tunnel_factors(sites, a)
W = hop_rates(levels, pair, kT)
f, h = expit(-levels / kT), expit(levels / kT)
gamma = exchange_rates(levels, pair, kT)
gl, gr = left * f * h, right * f * h
net_rate, v, lap = solve_network(gamma, gl, gr)
G_cell = q * net_rate / kT

# ---- single bonds: finite force, then exact degeneracy, for two rate laws
rng = np.random.default_rng(7)
for law in (miller_abrahams, marcus):
    for _ in range(20):
        e, p = rng.normal(0, 0.1, 2), rng.uniform(0.05, 0.95, 2)
        w01, w10 = law(e[1] - e[0], kT), law(e[0] - e[1], kT)
        mu = e + kT * np.log(p / (1 - p))
        direct = p[0] * (1 - p[1]) * w01 - p[1] * (1 - p[0]) * w10
        formula = p[1] * (1 - p[0]) * w10 * np.expm1((mu[0] - mu[1]) / kT)
        assert np.isclose(direct, formula, rtol=1e-8, atol=1e-13 * w10)
    for d in (1e-6, -1e-6):
        e = 0.05 + d * np.array([0.7, -0.4])
        p = expit((d * np.array([0.5, -0.5]) - e) / kT)
        flow = (p[0] * (1 - p[1]) * law(e[1] - e[0], kT)
                - p[1] * (1 - p[0]) * law(e[0] - e[1], kT))
        expected = expit(-0.05 / kT) * expit(0.05 / kT) * law(0.0, kT) / kT
        assert abs(flow / d / expected - 1) < 1e-3

# ---- detailed balance makes the exchange symmetric; explicit exponential form
assert np.allclose(gamma, gamma.T, rtol=1e-9, atol=0)
x = levels / kT
gap = np.abs(x[:, None] - x[None, :])
cosh = np.cosh(x / 2)
assert np.allclose(gamma, pair * np.exp(-gap / 2) / (4 * np.outer(cosh, cosh)),
                   rtol=1e-9, atol=0)
far_form = pair * np.exp(-(np.abs(x)[:, None] + np.abs(x)[None, :] + gap) / 2)
off = ~np.eye(n, dtype=bool)
form_ratio = gamma[off] / far_form[off]
assert form_ratio.min() > 0.25 and form_ratio.max() < 1 + 1e-9
far_net = solve_network(far_form, gl, gr)[0]

# ---- derivatives of the master equation: capacitors and resistors
fl, dl, fr, dr = contact_rates(levels, left, right, 0.0)
jac_p, jac_e = np.zeros((n, n)), np.zeros((n, n))
step = 1e-6
for k in range(n):
    p = f.astype(complex)
    p[k] += 1e-30j
    jac_p[:, k] = occupation_rate(p, W, fl + fr, dl + dr).imag / 1e-30
    for sign in (1, -1):
        e = levels.copy()
        e[k] += sign * step
        c = contact_rates(e, left, right, 0.0)
        change = occupation_rate(f, hop_rates(e, pair, kT), c[0] + c[2], c[1] + c[3])
        jac_e[:, k] += sign * change / (2 * step)
assert np.allclose(jac_p, -lap / (f * h)[None, :], rtol=1e-7, atol=0)
row_scale = np.diag(lap)[:, None] / kT
assert np.max(np.abs(jac_e + lap / kT) / row_scale) < 1e-6
root = np.sqrt(f * h)
slowest = np.linalg.eigvalsh(lap / np.outer(root, root))[0]

# ---- nonlinear steady state against the network, two interior potentials
small = 1e-4
profiles = {"uniform field": 0.5 - sites[:, 2] / thickness,
            "random potential": rng.uniform(-1, 1, n)}
measured = {}
for name, shape in profiles.items():
    up = steady_flow(levels + small * shape, pair, left, right, small, f)[0]
    down = steady_flow(levels - small * shape, pair, left, right, -small, f)[0]
    measured[name] = q * (up - down) / (2 * small)
    # tolerance: second-order terms of size small/kT where two levels cross
    assert abs(measured[name] / G_cell - 1) < 2e-3, name

# ---- nonlinear current relative to linear current as the bias rises
nonlinear, p = {}, f.copy()
for m in range(1, 101):
    bias = 0.01 * m
    shifted = levels + bias * profiles["uniform field"]
    flow, p = steady_flow(shifted, pair, left, right, bias, p)
    if m in (1, 10, 50, 100):
        nonlinear[bias] = q * flow / (G_cell * bias)

# ---- many-particle chain: product equilibrium and the upper bound
flows = np.abs(gamma * (v[:, None] - v[None, :]))
through = 0.5 * (flows.sum(axis=1) + gl * np.abs(1 - v) + gr * np.abs(v))
top = np.argsort(through)[-8:]
sub = (levels[top], pair[np.ix_(top, top)], left[top], right[top])
prob, bits, _ = many_particle_state(*sub, 0.0)
product = np.prod(np.where(bits == 1, f[top], h[top]), axis=1)
assert np.allclose(prob, product, rtol=1e-6, atol=0)
film_ratio, sub_net = correlation_ratio(*sub)
chain_pair = np.diag(np.ones(3), 1) + np.diag(np.ones(3), -1)
end_l, end_r = np.array([1.0, 0, 0, 0]), np.array([0, 0, 0, 1.0])
chain_ratios = [correlation_ratio(rng.normal(0, disorder, 4), chain_pair,
                                  end_l, end_r)[0] for _ in range(12)]
# tolerance: cubic terms in bias/kT and rounding
assert max(chain_ratios + [film_ratio]) < 1 + 1e-3

# ---- lattice relaxation: Marcus rates for hops and for metal contacts
grid = np.linspace(-3, 3, 6001)
width = np.sqrt(4 * np.pi * relaxation_energy * kT)
rise = levels[:, None] - grid[None, :]
d_grid = grid[1] - grid[0]
m_fill = (expit(-grid / kT) * marcus(rise, kT)).sum(axis=1) * d_grid / width
m_drain = (expit(grid / kT) * marcus(-rise, kT)).sum(axis=1) * d_grid / width
assert np.allclose(m_fill / m_drain, np.exp(-levels / kT), rtol=1e-6)
marcus_net = solve_network(exchange_rates(levels, pair, kT, marcus),
                           left * h * m_fill, right * h * m_fill)[0]

# ---- other neglected effects and the spread between samples
G_area = film_conductance(sample)
assert np.isclose(G_area, G_cell / area_cm2, rtol=1e-9)
spread = [film_conductance(make_sample(np.random.default_rng(100 + s)))
          for s in range(40)]
low, median, high = np.percentile(spread, [10, 50, 90])
kappa, d_m = 1e9 / a, thickness * 1e-9
direct = q**2 / const.h * kappa / (2 * np.pi * d_m) * np.exp(-2 * kappa * d_m) * 1e-4
richardson = 4 * np.pi * mass_ratio * const.m_e * q * k_B**2 / const.h**3
thermionic = richardson * temperature**2 * np.exp(-barrier / kT) / kT * 1e-4
spacing = (density_cm3 * 1e-21) ** (-1 / 3)
coulomb = q / (4 * np.pi * const.epsilon_0 * permittivity * spacing * 1e-9)

# ---- the trap-trap bond that dissipates most
loss = gamma * (v[:, None] - v[None, :]) ** 2
i, j = np.unravel_index(np.argmax(loss), loss.shape)
if v[i] < v[j]:
    i, j = j, i
drop = v[i] - v[j]

print(f"temperature {temperature:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"film thickness {thickness:.1f} nm, cell side {side:.1f} nm")
print(f"trap density {density_cm3:.1e} cm^-3, traps in cell {n}")
print(f"barrier {barrier:.2f} eV, mass {mass_ratio:.2f} m_e")
print(f"decay length a = {a:.4f} nm")
print(f"level disorder {disorder:.2f} eV, attempt rate {attempt:.1e} 1/s")
print(f"minimum trap separation {min_separation:.1f} nm, depth {min_depth:.1f} nm")
print("Bond i-j with the largest dissipation:")
print(f"  distance {dist[i, j]:.4f} nm")
print(f"  E_i = {levels[i]:.5f} eV, E_j = {levels[j]:.5f} eV")
print(f"  f_i = {f[i]:.5f}, f_j = {f[j]:.5f}")
print(f"  W_ij = {W[i, j]:.4e} 1/s, W_ji = {W[j, i]:.4e} 1/s")
print(f"  exchange i to j {gamma[i, j]:.4e} 1/s")
print(f"  exchange j to i {gamma[j, i]:.4e} 1/s")
print(f"  conductance {q*gamma[i, j]/kT:.4e} S")
print(f"  node capacitance C_i = {q*f[i]*h[i]/kT:.3e} F")
print(f"  share of bias {drop:.3f}, share of power {loss[i, j]/net_rate:.3f}")
print(f"  film bias that puts kT/e on it {kT/drop:.4f} V")
print("Film:")
print(f"  network conductance of cell {G_cell:.5e} S")
for name, value in measured.items():
    print(f"  master equation, {name}: {value:.5e} S")
print(f"  conductance per area {G_area:.4e} S/cm2")
print(f"  current density at 10 mV, linear {0.01*G_area:.3e} A/cm2")
print(f"  slowest relaxation time {1/slowest:.3e} s")
print(f"  far-level exponential form / full form {far_net/net_rate:.3f}")
print(f"  40 other samples, 10th percentile {low:.2e} S/cm2")
print(f"  40 other samples, median {median:.2e} S/cm2")
print(f"  40 other samples, 90th percentile {high:.2e} S/cm2")
print("Nonlinear current / linear current:")
for bias, ratio in nonlinear.items():
    print(f"  {bias:.2f} V ({bias/thickness*10:.4f} MV/cm): {ratio:.4f}")
print("Many-particle conductance / network conductance:")
print(f"  8 busiest traps {film_ratio:.4f}")
print(f"  (their network carries {sub_net/net_rate:.3f} of the film's)")
print(f"  12 four-site chains: {min(chain_ratios):.4f} to {max(chain_ratios):.4f}")
print("Neglected or varied effects:")
print(f"  Coulomb energy at {spacing:.2f} nm, eps_r {permittivity:.0f}: "
      f"{1e3*coulomb:.1f} meV")
print(f"  Marcus rates, {relaxation_energy:.1f} eV: G ratio {marcus_net/net_rate:.2e}")
print(f"  bare factor exp(-lambda/4kT) {np.exp(-relaxation_energy/(4*kT)):.2e}")
print(f"  direct tunnelling {direct:.2e} S/cm2")
print(f"  thermionic emission {thermionic:.2e} S/cm2")
spin = film_conductance(sample, shift=-kT * np.log(2)) / G_area
print(f"  spin degeneracy as level shift, contacts uncorrected: G ratio {spin:.3f}")
light = film_conductance(sample, mass=other_mass) / G_area
print(f"  mass {other_mass:.2f} m_e: G ratio {light:.2f}")
hot = film_conductance(sample, temp=hot_temperature) / G_area
print(f"  {hot_temperature:.0f} K: G ratio {hot:.3f}")
print("finished without a failed check")
```

Output:

```
temperature 300 K, kT = 25.852 meV
film thickness 8.0 nm, cell side 10.0 nm
trap density 5.0e+19 cm^-3, traps in cell 40
barrier 2.20 eV, mass 0.20 m_e
decay length a = 0.2943 nm
level disorder 0.10 eV, attempt rate 1.0e+13 1/s
minimum trap separation 0.6 nm, depth 0.5 nm
Bond i-j with the largest dissipation:
  distance 1.9839 nm
  E_i = -0.00539 eV, E_j = 0.14570 eV
  f_i = 0.55194, f_j = 0.00356
  W_ij = 4.0345e+04 1/s, W_ji = 1.3929e+07 1/s
  exchange i to j 2.2189e+04 1/s
  exchange j to i 2.2189e+04 1/s
  conductance 1.3751e-13 S
  node capacitance C_i = 1.533e-18 F
  share of bias 0.747, share of power 0.237
  film bias that puts kT/e on it 0.0346 V
Film:
  network conductance of cell 3.24095e-13 S
  master equation, uniform field: 3.24095e-13 S
  master equation, random potential: 3.24096e-13 S
  conductance per area 3.2409e-01 S/cm2
  current density at 10 mV, linear 3.241e-03 A/cm2
  slowest relaxation time 2.351e-06 s
  far-level exponential form / full form 1.450
  40 other samples, 10th percentile 1.40e-01 S/cm2
  40 other samples, median 6.29e-01 S/cm2
  40 other samples, 90th percentile 2.76e+00 S/cm2
Nonlinear current / linear current:
  0.01 V (0.0125 MV/cm): 1.0221
  0.10 V (0.1250 MV/cm): 1.3922
  0.50 V (0.6250 MV/cm): 2.4482
  1.00 V (1.2500 MV/cm): 1.6917
Many-particle conductance / network conductance:
  8 busiest traps 0.8216
  (their network carries 0.344 of the film's)
  12 four-site chains: 0.3011 to 0.9862
Neglected or varied effects:
  Coulomb energy at 2.71 nm, eps_r 20: 26.5 meV
  Marcus rates, 1.0 eV: G ratio 1.50e-04
  bare factor exp(-lambda/4kT) 6.31e-05
  direct tunnelling 6.37e-16 S/cm2
  thermionic emission 9.21e-30 S/cm2
  spin degeneracy as level shift, contacts uncorrected: G ratio 0.837
  mass 0.15 m_e: G ratio 8.91
  358 K: G ratio 1.452
finished without a failed check
```
